\noindent Dear colleague,

If every photon emitted in an opaque vapour with a Doppler or Lorentz line forgets the frequency at which it was absorbed, the stored excitation does not escape by diffusion. For a layer of thickness $L$ and line-centre absorption coefficient $k_0$, its lifetime grows as $k_0L\sqrt{\ln k_0L}$ for a Doppler line and as $\sqrt{k_0L}$ for a Lorentz line. I derive these scaling laws of Holstein for you in eight problems, the last of which applies them to a model of your hot rubidium cell.

\subsection*{Premises and notation}

The vapour consists of two-level atoms of uniform number density $N$, with radiative lifetime $\tau$, resonance frequency $\omega_0$ and wavelength $\lambda$. The excitation is weak, so the absorbing density is $N$ and stimulated emission is omitted. An excited atom stays where it is and decays by emitting one photon in a random direction. Photons travel on straight lines with zero flight time, and polarisation and interference are left out.

I measure the detuning in units of a line width $\Delta\ll\omega_0$, as $u=(\omega-\omega_0)/\Delta$, and let $u$ run over the whole real axis. The absorption coefficient and the normalised line profile are
\begin{equation}
k(u)=k_0f(u),\qquad \phi(u)=\frac{f(u)}{A},\qquad A=\int_{-\infty}^{\infty}f(u)\,du,
\end{equation}
with $0\le f\le f(0)=1$. Complete frequency redistribution is the premise that each emitted photon draws its detuning from $\phi(u)$, independently of all earlier events. We need three lines.

\begin{itemize}
\item The Doppler line has $f=e^{-u^2}$ and $A=\sqrt{\pi}$. Its width is $\Delta=2\pi v_0/\lambda$, where $v_0=\sqrt{2k_B\Theta/m}$ for atoms of mass $m$ at temperature $\Theta$.
\item The Lorentz line has $f=1/(1+u^2)$ and $A=\pi$. Here $\Delta$ is the half width at half maximum in angular frequency.
\item The rectangular line has $f=1$ for $|u|<1$ and $f=0$ elsewhere. It has no wings and serves for comparison.
\end{itemize}

The sign $\simeq$ means that the ratio of the two sides tends to one at large optical distance.

\subsection*{Problem 1. The survival probability}

Find the probability $T$ that an emitted photon travels farther than $x$ in an unbounded vapour. Find also the density of flight lengths and its slope on a doubly logarithmic plot.

\paragraph{Solution.}
Write $s=k_0x$ for the optical distance at line centre. By the Beer--Lambert law, a photon of detuning $u$ survives with probability $e^{-sf(u)}$. Averaging over the emission profile gives
\begin{equation}\label{eq:T}
T(s)=\int_{-\infty}^{\infty}\phi(u)\,e^{-sf(u)}\,du=\frac{M_1(s)}{A},
\end{equation}
where I have introduced the family of integrals
\begin{equation}\label{eq:M}
M_j(s)=\int_{-\infty}^{\infty}f(u)^j\,e^{-sf(u)}\,du,\qquad j=1,2,3.
\end{equation}
Differentiation under the integral gives $M_1'=-M_2$ and $M_2'=-M_3$. Hence $T$ starts at $T(0)=1$, decreases, and is convex. The probability density of the optical flight length and its local exponent are
\begin{equation}\label{eq:beta}
p(s)=-T'(s)=\frac{M_2}{A},\qquad
\beta(s)=-\frac{d\ln p}{d\ln s}=\frac{sM_3}{M_2}.
\end{equation}
For the rectangular line $T=p=e^{-s}$ and $\beta=s$, so the exponent grows without limit. A power-law tail shows itself as a finite limit of $\beta$.

\subsection*{Problem 2. The Doppler tail}

Find $T$ and $\beta$ for the Doppler line at large $s$.

\paragraph{Solution.}
Take as the variable the optical distance seen by the photon itself, $v=sf(u)$. On the half line $u>0$ we have $u=\sqrt{\ln s-\ln v}$ and $|du|=dv/(2uv)$. The two halves of the line contribute equally, so for $s>1$
\begin{equation}
M_j=\frac{1}{s^j\sqrt{\ln s}}\int_0^s v^{j-1}e^{-v}
\left(1-\frac{\ln v}{\ln s}\right)^{-1/2}dv.
\end{equation}
Split the range at $v=\sqrt{s}$. The detunings with $v>\sqrt{s}$ contribute at most $Ae^{-\sqrt{s}}$ to \eqref{eq:M}, because $f^j\le f$, and this vanishes faster than any power of $s$. For $v<\sqrt{s}$ the last factor of the integrand is at most $\sqrt{2}$, and it tends to one at fixed $v$. By dominated convergence the integral tends to the gamma function $\Gamma(j)$, so that $M_j\simeq\Gamma(j)/(s^j\sqrt{\ln s})$. Equations \eqref{eq:T} and \eqref{eq:beta} now give
\begin{equation}\label{eq:TD}
T_D(s)\simeq\frac{1}{s\sqrt{\pi\ln s}},\qquad
\beta_D\to\frac{\Gamma(3)}{\Gamma(2)}=2.
\end{equation}
The case $j=1$ also tells you which photons survive. Their limiting distribution in $v$ is $e^{-v}$, so they have $v$ of order one and detunings $|u|\simeq\sqrt{\ln s}$. They were emitted in the wings, where the distance $x$ is about one absorption length.

\subsection*{Problem 3. The Lorentz tail}

Find $T$ in closed form for the Lorentz line, and find $T$ and $\beta$ at large $s$.

\paragraph{Solution.}
Put $u=\tan(\theta/2)$ with $-\pi<\theta<\pi$. Then $\phi\,du=d\theta/(2\pi)$ and $f=(1+\cos\theta)/2$. The integral representation of the modified Bessel function $I_0$ gives
\begin{equation}\label{eq:bessel}
T_L(s)=\frac{e^{-s/2}}{2\pi}\int_{-\pi}^{\pi}e^{-(s/2)\cos\theta}\,d\theta
=e^{-s/2}I_0(s/2).
\end{equation}
For the tail use $v=sf(u)$ again. Now $u=\sqrt{s/v-1}$ on the positive half line, and
\begin{equation}
M_j=s^{1/2-j}\int_0^s v^{j-3/2}e^{-v}\left(1-\frac{v}{s}\right)^{-1/2}dv.
\end{equation}
The split at $v=\sqrt{s}$ works as before, since the last factor is at most $\sqrt{2}$ below that point once $s\ge4$. Thus $M_j\simeq\Gamma(j-\tfrac12)\,s^{1/2-j}$, and with $\Gamma(\tfrac12)=\sqrt{\pi}$ we obtain
\begin{equation}\label{eq:TL}
T_L(s)\simeq\frac{1}{\sqrt{\pi s}},\qquad
\beta_L\to\frac{\Gamma(5/2)}{\Gamma(3/2)}=\frac32.
\end{equation}
The survivors again have $v$ of order one, which now means detunings of order $\sqrt{s}$.

\subsection*{Problem 4. The mean free path}

Show that the mean flight length diverges for both lines, and find how it grows when flights are cut off at a length $X$.

\paragraph{Solution.}
The mean of a positive random variable is the integral of its survival probability. The integrand in \eqref{eq:T} is non-negative, so we may integrate over $s$ first:
\begin{equation}
\langle x\rangle=\frac{1}{k_0}\int_0^\infty T(s)\,ds
=\frac{1}{k_0}\int_{f>0}\frac{\phi(u)}{f(u)}\,du
=\frac{1}{k_0A}\int_{f>0}du.
\end{equation}
Every interval of detuning contributes in proportion to its width, because the rarity of emission there cancels the length of the flight. The rectangular line gives $\langle x\rangle=1/k_0$. The Doppler and Lorentz profiles are positive on the whole axis, so their mean free path is infinite, and so is $\langle x^2\rangle$.

With the cut-off, the upper limit of the $s$ integral becomes $k_0X$. L'H\^opital's rule, applied with \eqref{eq:TD} and \eqref{eq:TL}, gives
\begin{equation}
\langle\min(x,X)\rangle_D\simeq\frac{2}{k_0}\sqrt{\frac{\ln k_0X}{\pi}},\qquad
\langle\min(x,X)\rangle_L\simeq\frac{2}{k_0}\sqrt{\frac{k_0X}{\pi}}.
\end{equation}
The two tails share a scaling property. Since $\ln(sy)/\ln s\to1$ at fixed $y>0$,
\begin{equation}\label{eq:alpha}
\lim_{s\to\infty}\frac{T(sy)}{T(s)}=y^{-\alpha},\qquad
\alpha_D=1,\qquad\alpha_L=\frac12.
\end{equation}
I call a random walk with independent, isotropic steps a L\'evy flight of index $\alpha$ if its steps obey \eqref{eq:alpha} with $0<\alpha<2$. Complete redistribution makes successive steps independent, so the excitation performs a L\'evy flight for either line.

\subsection*{Problem 5. The transport equation in a slab}

The vapour fills a laterally unbounded slab of thickness $L$, whose faces transmit all light and return none. The excitation is uniform along the faces. Derive its equation of motion, define the trapped lifetime, and find what a diffusion equation would give.

\paragraph{Solution.}
Let $z$ be the depth in units of $1/k_0$, so that $0<z<b$ with the opacity $b=k_0L$. For isotropic emission the direction cosine $\mu$ along the normal is uniform between $-1$ and $1$. A photon with $\mu>0$ reaches a plane at optical distance $z$ after a path $z/\mu$. The probability that an emitted photon crosses this plane is therefore
\begin{equation}\label{eq:E}
E(z)=\frac12\int_0^1T(z/\mu)\,d\mu,\qquad E(0)=\frac12.
\end{equation}
The function $E$ inherits from $T$ that it is decreasing and convex. The probability density for absorption at a displacement $z$ along the normal is $K(z)=-E'(|z|)$, which is positive, even and of unit integral.

The density $n(z,t)$ of excited atoms loses $n/\tau$ by emission and gains the photons emitted elsewhere and absorbed at $z$. This balance is the Holstein--Biberman equation,
\begin{equation}\label{eq:HB}
\tau\frac{\partial n(z,t)}{\partial t}=-n(z,t)+\int_0^bK(z-z')\,n(z',t)\,dz'.
\end{equation}
A photon emitted at depth $z$ leaves the slab without being absorbed with probability
\begin{equation}\label{eq:eta}
\eta(z)=1-\int_0^bK(z-z')\,dz'=E(z)+E(b-z).
\end{equation}

An integrable, even convolution kernel on a finite interval defines a compact symmetric operator. Because $K$ is positive, Jentzsch's theorem makes its largest eigenvalue simple, with a positive eigenfunction. Call this eigenvalue $1-g$. Every non-negative initial excitation overlaps that eigenfunction, so at late times both $n$ and the escaping light decay as $e^{-gt/\tau}$. The trapped lifetime is
\begin{equation}
\tau_{\rm tr}=\frac{\tau}{g}.
\end{equation}

A diffusion equation follows from \eqref{eq:HB} if one expands $n(z',t)$ to second order about $z$ and extends the integral to the whole axis. Since $\langle\mu^2\rangle=1/3$, the diffusion coefficient in ordinary length units is $D=\langle x^2\rangle/(6\tau)$. The rectangular line has $\langle x^2\rangle=2/k_0^2$. With $n=0$ imposed on the faces, the slowest mode is $\sin(\pi z/b)$ and its decay time is
\begin{equation}\label{eq:diff}
\tau_{\rm diff}=\frac{L^2}{\pi^2D}=\frac{3}{\pi^2}\,\tau\,(k_0L)^2.
\end{equation}
For the Doppler and Lorentz lines $D$ is infinite by Problem 4, so we must work with \eqref{eq:HB} itself.

\subsection*{Problem 6. Two bounds on the decay rate}

Bound $g$ from below and from above by averages of $T$, for any opacity.

\paragraph{Solution.}
By the Rayleigh--Ritz principle, $g$ is the minimum of $Q[\psi]/\int_0^b\psi^2dz$ over real, square-integrable functions $\psi$, where
\begin{equation}\label{eq:Q}
Q[\psi]=\int_0^b\psi^2dz-\int_0^b\!\!\int_0^bK(z-z')\,\psi(z)\psi(z')\,dz\,dz'.
\end{equation}
Using \eqref{eq:eta} and the symmetry of $K$, rewrite this as
\begin{equation}
Q[\psi]=\int_0^b\eta\,\psi^2dz
+\frac12\int_0^b\!\!\int_0^bK(z-z')\,[\psi(z)-\psi(z')]^2\,dz\,dz'.
\end{equation}
The second term is non-negative, and the convexity of $E$ gives $\eta(z)\ge2E(b/2)$. Hence $g$ is at least the escape probability from the midplane,
\begin{equation}\label{eq:gm}
g\ge g_-=2E(b/2)=\int_0^1T\!\left(\frac{b}{2\mu}\right)d\mu.
\end{equation}

Any trial function gives an upper bound. Take $\psi=z(b-z)$, for which $\int_0^b\psi^2dz=b^5/30$. Its normalised autocorrelation at the shift $b\xi$, with $0\le\xi\le1$, is
\begin{equation}
C(\xi)=\frac{30}{b^5}\int_0^{b(1-\xi)}\psi(z)\,\psi(z+b\xi)\,dz
=1-5\xi^2+5\xi^3-\xi^5.
\end{equation}
The quotient formed from \eqref{eq:Q} is then $1-2b\int_0^1K(b\xi)C(\xi)\,d\xi$. Integrate by parts with $K=-E'$. Since $E(0)=1/2$, $C(0)=1$ and $C(1)=0$, the boundary term cancels the leading one and leaves
\begin{equation}\label{eq:gp}
g\le g_+=2\int_0^1E(b\xi)\,w(\xi)\,d\xi,\qquad
w=-C'=10\xi-15\xi^2+5\xi^4.
\end{equation}

Now introduce the flight length in units of the thickness, $y=x/L$. In \eqref{eq:gm} substitute $y=1/(2\mu)$. In \eqref{eq:gp} insert \eqref{eq:E}, substitute $y=\xi/\mu$ and do the $\xi$ integral first. Both bounds take the same form,
\begin{equation}\label{eq:bounds}
g_-\le g\le g_+,\qquad g_\pm=\int_0^\infty h_\pm(y)\,T(by)\,dy.
\end{equation}
The lower weight is $h_-=1/(2y^2)$ for $y>1/2$ and zero otherwise. The upper weight is
\begin{equation}\label{eq:hp}
h_+(y)=\frac{1}{y^2}\int_0^{\min(y,1)}\xi\,w(\xi)\,d\xi=
\begin{cases}
\frac{10}{3}y-\frac{15}{4}y^2+\frac56y^4, & y\le1,\\[4pt]
\frac{5}{12}y^{-2}, & y>1.
\end{cases}
\end{equation}
Each weight has unit integral and depends neither on the line shape nor on the opacity.

\subsection*{Problem 7. The scaling laws}

Find how the trapped lifetime grows with opacity for each of the three lines.

\paragraph{Solution.}
Begin with the rectangular line. Equation \eqref{eq:hp} shows that $h_+\le10y/3$ for all $y$, and $\int_0^\infty ye^{-by}dy=1/b^2$. Therefore
\begin{equation}\label{eq:rect}
\tau_{\rm tr}\ge\frac{3}{10}\,\tau\,(k_0L)^2\qquad\text{(rectangular line)}.
\end{equation}
Without wings the lifetime grows at least quadratically, and the bound differs from the diffusion result \eqref{eq:diff} by the replacement of $\pi^2$ with $10$.

For the other two lines, divide \eqref{eq:bounds} by $T(b)$ and let $b\to\infty$. To take the limit \eqref{eq:alpha} under the integral we need a majorant. For $y\ge1$ the ratio $T(by)/T(b)$ is at most one. For $y<1$, note that the functions
\begin{equation}
(1+s)\sqrt{\ln(2+s)}\;T_D(s),\qquad \sqrt{1+s}\;T_L(s)
\end{equation}
are continuous and positive for $s\ge0$ and have finite, positive limits. Each therefore lies between two positive constants. Moreover $1+by\ge y(1+b)$, and $\ln(2+by)\ge y\ln(2+b)$ by concavity. It follows for both lines that $T(by)/T(b)\le By^{-3/2}$, with a constant $B$ independent of $b$. This is integrable against $h_+$, which vanishes linearly at the origin, and against $h_-$. Dominated convergence gives
\begin{equation}
\lim_{b\to\infty}\frac{g_\pm}{T(b)}=c_\pm=\int_0^\infty h_\pm(y)\,y^{-\alpha}\,dy,
\end{equation}
and the integrals are elementary:
\begin{equation}
c_-=\frac{2^\alpha}{1+\alpha},\qquad
c_+=\frac{5}{1+\alpha}\left(\frac{2}{2-\alpha}-\frac{3}{3-\alpha}+\frac{1}{5-\alpha}\right).
\end{equation}
For $\alpha=1$ they are $c_-=1$ and $c_+=15/8$. For $\alpha=1/2$ they are $c_-=2\sqrt2/3$ and $c_+=32/27$. Inserting the tails \eqref{eq:TD} and \eqref{eq:TL}, we reach the result:
\begin{equation}\label{eq:resD}
\frac{8}{15}\le\frac{\tau_{\rm tr}}{\tau\,k_0L\sqrt{\pi\ln k_0L}}\le1
\qquad\text{(Doppler line)},
\end{equation}
\begin{equation}\label{eq:resL}
\frac{27}{32}\le\frac{\tau_{\rm tr}}{\tau\sqrt{\pi k_0L}}\le\frac{3}{2\sqrt2}
\qquad\text{(Lorentz line)}.
\end{equation}
These inequalities bound the lower and upper limits of the quotients as $k_0L\to\infty$. At finite opacity you should use \eqref{eq:bounds}.

For both lines $\tau_{\rm tr}$ is $\tau/T(k_0L)$ up to a bounded factor. The decay rate is thus set by the emission rate $1/\tau$ times the probability that a single flight is longer than the slab is thick. In both cases $\tau_{\rm tr}/[\tau(k_0L)^2]$ tends to zero.

\subsection*{Problem 8. L\'evy flights in hot rubidium vapour}

Model your vapour by two-level atoms of mass $85$ amu at $\Theta=400$ K. Assume levels of equal statistical weight, a wavelength $\lambda=800$ nm, a lifetime $\tau=30$ ns and a density $N=2 \times 10^{12}\,\mathrm{cm}^{-3}$. Assume complete redistribution over a pure Doppler line. For a second filling, assume that a buffer gas produces a pure Lorentz line of half width $\Delta/2\pi=5$ GHz without quenching, and choose the density so that $k_0$ is unchanged. All the numbers below belong to this model.

Find $k_0$ and the statistics of flights of length $2$ cm. Then bound the trapped lifetime in slabs of thickness $0.5$, $2$ and $8$ cm, and decide whether the bounds distinguish the two fillings from each other and from a quadratic law.

\paragraph{Solution.}
For a narrow line and equal statistical weights, the Einstein relations fix the integrated absorption as $\int k\,d\omega=N\lambda^2/(4\tau)$. The left side equals $k_0A\Delta$, so
\begin{equation}
k_0=\frac{N\lambda^2}{4\tau A\Delta},\qquad
k_0=\frac{N\lambda^3}{8\pi^{3/2}\tau v_0}\quad\text{for the Doppler line}.
\end{equation}
The first filling has $v_0=280$ m/s and $\Delta/2\pi=350$ MHz. This gives $k_0=27.4\,\mathrm{cm}^{-1}$, or an absorption length of $0.365$ mm at line centre. Equal $k_0$ requires equal $N/(A\Delta)$, so the second filling needs the density $5.07 \times 10^{13}\,\mathrm{cm}^{-3}$.

A flight of $2$ cm corresponds to $s=54.8$. For the Doppler line, numerical integration of \eqref{eq:T} shows that $0.494$\% of the emitted photons travel farther than this, while the tail formula \eqref{eq:TD} gives $0.515$\%. For the Lorentz line, \eqref{eq:bessel} gives $7.66$\% and the tail formula \eqref{eq:TL} gives $7.62$\%. A photon at line centre survives the same distance with probability $e^{-s}=1.6 \times 10^{-24}$.

If you plot the density of single flight lengths on doubly logarithmic axes, its slope at this distance is $-\beta$. Equation \eqref{eq:beta} gives $\beta_D=2.15$ and $\beta_L=1.51$. The limiting values are $2$ and $3/2$, equal to $1+\alpha$ for L\'evy flights of index $1$ and $1/2$.

For the lifetimes I evaluate \eqref{eq:bounds} with the full survival probability \eqref{eq:T}. The table lists the intervals from $\tau/g_+$ to $\tau/g_-$, together with the bound \eqref{eq:rect} for a rectangular line of the same $k_0$. Times are in microseconds.

\begin{center}
\begin{tabular}{ccccc}
\hline
$L$ (cm) & $k_0L$ & Doppler & Lorentz & Rectangular\\
\hline
$0.5$ & $13.7$ & $0.514$ to $1.16$ & $0.157$ to $0.204$ & $\ge 1.69$\\
$2$ & $54.8$ & $2.57$ to $5.89$ & $0.327$ to $0.415$ & $\ge 27.0$\\
$8$ & $219$ & $12.6$ to $27.5$ & $0.661$ to $0.834$ & $\ge 432$\\
\hline
\end{tabular}
\end{center}

For the thickest slab, the limiting form \eqref{eq:resD} gives $14.4$ to $27.1\,\mu\mathrm{s}$, and \eqref{eq:resL} gives $0.664$ to $0.835\,\mu\mathrm{s}$. By the last row of the table, the rectangular line holds the excitation at least $15$ times as long as the Doppler line.

Finally, compare the thickest slab, of opacity $b_3$, with the thinnest, of opacity $b_1$. From \eqref{eq:bounds},
\begin{equation}
\frac{g_-(b_1)}{g_+(b_3)}\le\frac{\tau_{\rm tr}(b_3)}{\tau_{\rm tr}(b_1)}\le\frac{g_+(b_1)}{g_-(b_3)}.
\end{equation}
The thickness grows by a factor of $16$, so a quadratic law would multiply the lifetime by $256$. The Doppler filling multiplies it by a factor between $10.9$ and $53.4$, and the Lorentz filling by a factor between $3.25$ and $5.29$. These intervals do not overlap, and both lie below the quadratic value. Within the model, the late-time fluorescence decay of these two slabs therefore lets you tell the two L\'evy flights from each other and both from diffusion.

\medskip
\noindent With best regards